# Appendix: Semiclassical equations of motion from a Bloch wave packet

## 1. Premises and conventions

The electron has charge $-e$ with $e>0$ and moves in a perfect crystal without collisions. Its Hamiltonian is

$$H=H_0+U(\mathbf r),\qquad H_0=\frac{\mathbf p^2}{2m}+V(\mathbf r),$$

where $V$ is real and lattice-periodic, and $U$ is the potential energy of the applied field. The force is $\mathbf F=-\nabla U$. Spin-orbit coupling is left out of $H_0$. Repeated Cartesian indices are summed, and $\partial_i$ acting on a function of $\mathbf k$ means $\partial/\partial k_i$.

The derivation rests on five premises.

1. **Inversion symmetry.** With the origin at an inversion centre, $V(-\mathbf r)=V(\mathbf r)$. In the diamond structure such a centre lies midway between nearest neighbours.
2. **One isolated band.** The packet is built from band $n$. In the region of $\mathbf k$ which it visits, this band is not degenerate with any other, so $E_n(\mathbf k)$ is smooth there. Components that the applied force would create in other bands are dropped.
3. **Slow variation.** Over the extent of the packet, $U$ is replaced by its first-order Taylor polynomial about the packet's centre.
4. **Narrowness in $\mathbf k$.** Over the packet's spread in $\mathbf k$, the gradient $\nabla_{\mathbf k}E_n$ is replaced by its first-order Taylor polynomial about the mean wave vector.
5. **Location in $\mathbf k$.** During the interval considered, the packet's amplitude vanishes outside a ball interior to one primitive cell $\mathcal C$ of the reciprocal lattice. The cell may be centred on any point, including a point on the boundary of the first Brillouin zone.

The Bloch functions are

$$\psi_{\mathbf k}(\mathbf r)=(2\pi)^{-3/2}e^{i\mathbf k\cdot\mathbf r}u_{\mathbf k}(\mathbf r),\qquad \frac1{\Omega}\int_{\rm cell}|u_{\mathbf k}|^2d^3r=1,$$

with $\Omega$ the volume of the primitive cell of the crystal. The band index is suppressed where one band is meant. For $\mathbf k,\mathbf k'$ inside $\mathcal C$ this gives $\langle\psi_{\mathbf k'}|\psi_{\mathbf k}\rangle=\delta(\mathbf k-\mathbf k')$. The packet is

$$\Psi(\mathbf r,t)=\int_{\mathcal C}a(\mathbf k,t)\,\psi_{\mathbf k}(\mathbf r)\,d^3k,\qquad \int_{\mathcal C}|a|^2d^3k=1. \tag{1}$$

Its centre and mean wave vector are

$$\mathbf r_c=\langle\Psi|\mathbf r|\Psi\rangle,\qquad \mathbf k_c=\int_{\mathcal C}\mathbf k\,|a|^2d^3k .$$

## 2. A phase convention that removes the Berry connection

The periodic part obeys $H_{\mathbf k}u_{\mathbf k}=E(\mathbf k)u_{\mathbf k}$ with

$$H_{\mathbf k}=\frac{(\mathbf p+\hbar\mathbf k)^2}{2m}+V(\mathbf r).$$

Complex conjugation changes $\mathbf p$ into $-\mathbf p$ and leaves $V$ alone, so it turns $H_{\mathbf k}$ into $H_{-\mathbf k}$. Inversion of $\mathbf r$ does the same. Two consequences follow. First, $E(-\mathbf k)=E(\mathbf k)$. Secondly, the two operations together leave $H_{\mathbf k}$ unchanged, so $u^*_{\mathbf k}(-\mathbf r)$ is an eigenfunction of $H_{\mathbf k}$ with the same energy as $u_{\mathbf k}(\mathbf r)$. As the band is nondegenerate,

$$u^*_{\mathbf k}(-\mathbf r)=e^{i\theta(\mathbf k)}u_{\mathbf k}(\mathbf r).$$

On the ball of premise 5, $u_{\mathbf k}$ and $\theta(\mathbf k)$ can be chosen smooth. Replacing $u_{\mathbf k}$ by $e^{i\theta/2}u_{\mathbf k}$ then yields functions with

$$u^*_{\mathbf k}(-\mathbf r)=u_{\mathbf k}(\mathbf r). \tag{2}$$

The Berry connection is

$$\mathbf A(\mathbf k)=\frac{i}{\Omega}\int_{\rm cell}u^*_{\mathbf k}\nabla_{\mathbf k}u_{\mathbf k}\,d^3r .$$

Substituting $\mathbf r\to-\mathbf r$ and using (2) changes the integrand into $u_{\mathbf k}\nabla_{\mathbf k}u^*_{\mathbf k}$. The gradient of the normalisation condition gives

$$\int_{\rm cell} u_{\mathbf k}\nabla_{\mathbf k}u_{\mathbf k}^*\,d^3r=-\int_{\rm cell} u^*_{\mathbf k}\nabla_{\mathbf k}u_{\mathbf k}\,d^3r .$$

Hence $\mathbf A=-\mathbf A$, that is,

$$\mathbf A(\mathbf k)=0. \tag{3}$$

The Berry curvature $\nabla_{\mathbf k}\times\mathbf A$ vanishes with it, and no Berry term enters the equations of motion below.

## 3. Position acting on the packet

Differentiating $\psi_{\mathbf k}$ with respect to $\mathbf k$ gives

$$\mathbf r\,\psi_{\mathbf k}=-i\nabla_{\mathbf k}\psi_{\mathbf k}+(2\pi)^{-3/2}e^{i\mathbf k\cdot\mathbf r}\,i\nabla_{\mathbf k}u_{\mathbf k}. \tag{4}$$

Insert this into $\mathbf r\Psi$ and integrate the first term by parts. The boundary term is zero because $a$ vanishes near the boundary of $\mathcal C$. The result is

$$\mathbf r\Psi=\int_{\mathcal C}(i\nabla_{\mathbf k}a)\,\psi_{\mathbf k}\,d^3k+(2\pi)^{-3/2}\int_{\mathcal C}a\,e^{i\mathbf k\cdot\mathbf r}\,i\nabla_{\mathbf k}u_{\mathbf k}\,d^3k. \tag{5}$$

To project the last term on $\psi_{\mathbf k'}$ in the same band, note that $u^*_{\mathbf k'}\nabla_{\mathbf k}u_{\mathbf k}$ is lattice-periodic. Its Fourier series contains reciprocal lattice vectors $\mathbf G$, and the integral over all space gives delta functions at $\mathbf k-\mathbf k'+\mathbf G=0$. With both wave vectors inside $\mathcal C$, the term $\mathbf G=0$ alone contributes. The projection is therefore $\mathbf A(\mathbf k')a(\mathbf k')$, which is zero by (3). Within the band, position acts on the amplitude as

$$\mathbf r\;\to\;i\nabla_{\mathbf k}. \tag{6}$$

The last term of (5) lies in other bands and is orthogonal to $\Psi$, so

$$\mathbf r_c=\int_{\mathcal C}a^*\,i\nabla_{\mathbf k}a\,d^3k. \tag{7}$$

The commutator $[i\partial_i,k_i]=i$ (no sum) gives, for the standard deviations of $i\partial_i$ and $k_i$, a product of at least $1/2$. The part of $(\mathbf r-\mathbf r_c)\Psi$ in other bands can add to the spatial variance but cannot reduce it. The packet's spatial standard deviation therefore satisfies

$$\Delta r_i\ge\frac{1}{2\Delta k_i}. \tag{8}$$

A packet with $\Delta k_i$ much smaller than the inverse lattice constant thus extends over many cells. Premise 3 requires $U$ to be well represented by its linear expansion over this extent.

## 4. The amplitude equation and its solution

By premise 3 the potential acting on the packet is

$$U(\mathbf r)\to U(\mathbf r_c)-\mathbf F(t)\cdot(\mathbf r-\mathbf r_c),\qquad \mathbf F(t)=-\nabla U\big|_{\mathbf r=\mathbf r_c(t)}.$$

Insert (1) in $i\hbar\,\partial_t\Psi=H\Psi$, project on the band and use (6). With $C(t)=U(\mathbf r_c)+\mathbf F\cdot\mathbf r_c$ this gives

$$i\hbar\,\frac{\partial a}{\partial t}=\big[E(\mathbf k)+C(t)\big]a-i\,\mathbf F(t)\cdot\nabla_{\mathbf k}a. \tag{9}$$

This first-order equation is solved along its characteristics. Define

$$\boldsymbol\kappa(t)=\frac1\hbar\int_0^t\mathbf F(t')\,dt'.$$

Along $\mathbf k=\mathbf q+\boldsymbol\kappa(t)$ at fixed $\mathbf q$, the total time derivative of $a$ is

$$\frac{da}{dt}=\frac{\partial a}{\partial t}+\frac{\mathbf F}{\hbar}\cdot\nabla_{\mathbf k}a=-\frac{i}{\hbar}\big[E(\mathbf q+\boldsymbol\kappa(t))+C(t)\big]a.$$

Integrating from the initial amplitude $a_0(\mathbf q)$ and writing $\mathbf q=\mathbf k-\boldsymbol\kappa(t)$ yields

$$a(\mathbf k,t)=a_0(\mathbf k-\boldsymbol\kappa(t))\exp\!\left\{-\frac{i}{\hbar}\int_0^t\Big[E\big(\mathbf k-\boldsymbol\kappa(t)+\boldsymbol\kappa(t')\big)+C(t')\Big]dt'\right\}. \tag{10}$$

## 5. Motion of the wave vector

The exponential in (10) has modulus one, so

$$|a(\mathbf k,t)|^2=|a_0(\mathbf k-\boldsymbol\kappa(t))|^2 .$$

The distribution of wave vectors moves rigidly. Its mean is $\mathbf k_c(t)=\mathbf k_c(0)+\boldsymbol\kappa(t)$, and differentiation gives

$$\boxed{\;\hbar\,\frac{d\mathbf k_c}{dt}=\mathbf F=-\nabla U(\mathbf r_c)\;} \tag{11}$$

This step has not used premise 4.

## 6. Motion of the centre

Insert (10) in (7). The operator $i\nabla_{\mathbf k}$ acts on $a_0$ and on the exponential. The second action multiplies the amplitude by

$$\frac1\hbar\int_0^t\nabla E\big(\mathbf k-\boldsymbol\kappa(t)+\boldsymbol\kappa(t')\big)dt',$$

because $i\cdot(-i)=1$ and $C$ does not depend on $\mathbf k$. Changing the integration variable to $\mathbf q=\mathbf k-\boldsymbol\kappa(t)$ gives

$$\mathbf r_c(t)=\int a_0^*\,i\nabla_{\mathbf q}a_0\,d^3q+\frac1\hbar\int_0^tdt'\int|a_0(\mathbf q)|^2\,\nabla E\big(\mathbf q+\boldsymbol\kappa(t')\big)d^3q. \tag{12}$$

The first term is the constant $\mathbf r_c(0)$. Hence

$$\frac{d\mathbf r_c}{dt}=\frac1\hbar\int|a_0(\mathbf q)|^2\,\nabla E\big(\mathbf q+\boldsymbol\kappa(t)\big)d^3q. \tag{13}$$

The velocity is the average of $\nabla_{\mathbf k}E/\hbar$ over the packet. By premise 4,

$$\partial_iE(\mathbf k)\to\partial_iE(\mathbf k_c)+(k_j-k_{c,j})\,\partial_i\partial_jE(\mathbf k_c).$$

The second term averages to zero by the definition of $\mathbf k_c$. Therefore

$$\boxed{\;\mathbf v\equiv\frac{d\mathbf r_c}{dt}=\frac1\hbar\nabla_{\mathbf k}E_n(\mathbf k_c)\;} \tag{14}$$

For a quadratic band, $\nabla_{\mathbf k}E$ is linear in $\mathbf k$, so the replacement in premise 4 is an identity there.

Equations (11) and (14) conserve $E_n(\mathbf k_c)+U(\mathbf r_c)$:

$$\frac{d}{dt}\big[E_n(\mathbf k_c)+U(\mathbf r_c)\big]=\hbar\mathbf v\cdot\frac{\mathbf F}{\hbar}-\mathbf F\cdot\mathbf v=0. \tag{15}$$

## 7. Acceleration and the inverse mass tensor

Differentiate (14) with respect to time and use the chain rule with (11):

$$\frac{dv_i}{dt}=\frac1\hbar\,\partial_i\partial_jE_n(\mathbf k_c)\,\frac{dk_{c,j}}{dt}=\left(\frac1{m^*}\right)_{ij}F_j,\qquad
\boxed{\;\left(\frac1{m^*}\right)_{ij}=\frac1{\hbar^2}\frac{\partial^2E_n}{\partial k_i\partial k_j}\bigg|_{\mathbf k_c}\;} \tag{16}$$

The tensor is symmetric, so it has three orthogonal principal axes. Acceleration and force lie along one line if the force is an eigenvector of the tensor with a nonzero eigenvalue. For other force directions with nonzero acceleration, the two vectors are not collinear.

## 8. The tensor at an L point

Let the cubic lattice constant be $a_c$. Consider the L point $\mathbf k_L=(\pi/a_c)(1,1,1)$, with unit vector $\mathbf n=(1,1,1)/\sqrt3$ along the valley axis. Since $2\mathbf k_L$ is a reciprocal lattice vector and $E$ is even,

$$E(\mathbf k_L+\mathbf q)=E(-\mathbf k_L-\mathbf q)=E(\mathbf k_L-\mathbf q).$$

The gradient of a nondegenerate band therefore vanishes at $\mathbf k_L$.

The threefold rotation about $\mathbf n$ is a symmetry of the diamond structure and leaves $\mathbf k_L$ in place, so the inverse mass tensor commutes with it. The tensor maps $\mathbf n$ to a vector that the rotation leaves fixed, hence to a multiple of $\mathbf n$. In the plane normal to $\mathbf n$, rotation of one eigenvector gives a second, nonparallel eigenvector with the same eigenvalue. The whole plane thus shares one eigenvalue. Naming the two inverse eigenvalues $m_l$ and $m_t$, and taking a minimum with both positive,

$$\left(\frac1{m^*}\right)_{ij}=\frac{\delta_{ij}}{m_t}+\left(\frac1{m_l}-\frac1{m_t}\right)n_in_j. \tag{17}$$

To second order in $\mathbf q=\mathbf k-\mathbf k_L$ the band is

$$E=E_L+\frac{\hbar^2}{2}\left[\frac{(\mathbf n\cdot\mathbf q)^2}{m_l}+\frac{q^2-(\mathbf n\cdot\mathbf q)^2}{m_t}\right]. \tag{18}$$

Let $\mathbf F$ make an angle $\vartheta$ with $\mathbf n$, where $0<\vartheta<\pi/2$, and let $\rho=m_l/m_t>1$. The force components along and normal to the axis are divided by $m_l$ and $m_t$ respectively. The acceleration then makes an angle $\vartheta'$ with $\mathbf n$ given by $\tan\vartheta'=\rho\tan\vartheta$. The angle between acceleration and force is $\delta=\vartheta'-\vartheta$, and the subtraction formula for tangents gives

$$\tan\delta=\frac{(\rho-1)\tan\vartheta}{1+\rho\tan^2\vartheta}. \tag{19}$$

Setting the derivative with respect to $\tan\vartheta$ to zero gives the maximum at $\tan\vartheta=\rho^{-1/2}$, where $\tan\delta_{\max}=(\rho-1)/(2\sqrt\rho)$.

For a force $F$ along $+x$, equation (17) gives

$$\dot v_x=\frac F3\left(\frac1{m_l}+\frac2{m_t}\right),\qquad
\dot v_y=\dot v_z=\frac F3\left(\frac1{m_l}-\frac1{m_t}\right). \tag{20}$$

Here $\cos\vartheta=1/\sqrt3$ and $\tan\vartheta=\sqrt2$, so

$$\tan\delta=\frac{\sqrt2\,(\rho-1)}{1+2\rho}. \tag{21}$$

The transverse components are negative because $m_t<m_l$. The packet is deflected away from the valley axis, towards the directions of smaller mass.

The four L valleys have axes along $(1,1,1)$, $(-1,1,1)$, $(1,-1,1)$ and $(1,1,-1)$. The sum of $n_in_j$ over them is $4\delta_{ij}/3$. The average acceleration of four packets, one in each valley and under the same force, is therefore

$$\overline{\dot{\mathbf v}}=\frac13\left(\frac1{m_l}+\frac2{m_t}\right)\mathbf F. \tag{22}$$

The average acceleration is parallel to the force.

## 9. Numerical illustration: a model germanium L valley

Take a model L valley of germanium's kind with the quadratic band (18) and assumed masses $m_l=$ 1.6 $m$ and $m_t=$ 0.08 $m$, where $m$ is the free-electron mass. The assumed cubic lattice constant is 0.6 nm. The results below are those of this model.

The initial amplitude is centred on $\mathbf k_L$, so $\mathbf k_c(0)=\mathbf k_L$ and the initial velocity is zero. It vanishes outside a ball of assumed radius 0.02 nm$^{-1}$ about $\mathbf k_L$. This radius bounds each $\Delta k_i$, and (8) then requires a spatial standard deviation of at least 25.0 nm along each axis, more than 40 cubic lattice constants.

A uniform electric field of magnitude 1000 V/cm points along $-x$. The potential energy is $U=-e\mathcal E_0x$, with $\mathcal E_0$ the field's magnitude, and the force is $F=e\mathcal E_0$ along $+x$. As $U$ is linear and the band quadratic, the replacements in premises 3 and 4 are identities in this model.

After 0.5 ps, equation (11) gives a shift of $k_x$ by 0.0760 nm$^{-1}$. The distance $|\mathbf k_L|=\sqrt3\,\pi/a_c$ is 9.07 nm$^{-1}$. The shift and the ball's radius together are less than one fiftieth of it. The Brillouin zone translated so that its centre is $\mathbf k_L$ contains every ball about $\mathbf k_L$ of radius less than $|\mathbf k_L|$, so premise 5 is met.

Equation (20) gives constant accelerations. From rest, the velocity is $\dot{\mathbf v}t$ and the displacement is $\dot{\mathbf v}t^2/2$:

| Quantity | along $x$ | along $y$ and along $z$, each |
|---|---|---|
| acceleration (m/s$^2$) | 1.50 × 10¹⁷ | −6.96 × 10¹⁶ |
| velocity at the end (km/s) | 75.1 | −34.8 |
| displacement (nm) | 18.8 | −8.70 |

The centre moves along a straight line at an angle of 33.2 degrees to the force, in agreement with (21). For the same masses, the largest angle that any force direction can produce is 64.8 degrees. It occurs for a force at 12.6 degrees to the valley axis.

Energy conservation checks the result. The work done by the force is $F\,\Delta x=$ 1.88 meV, and the band energy (18) at the final mean wave vector exceeds $E_L$ by 1.88 meV. The transverse displacement does no work, since it is normal to the force.